\section*{Equivalent oxide thickness and capacitance of an SiO2/HfO2 gate stack}

\section*{Problem}

The gate insulator of a transistor consists of two flat layers. Silicon dioxide, of thickness $t_1=0.5$ nm and relative permittivity $k_1=3.9$, lies on the substrate. Hafnium oxide, of thickness $t_2=2$ nm and relative permittivity $k_2=20$, lies on top of it and carries the gate. The equivalent oxide thickness (EOT) is the thickness of a single layer of SiO$_2$, with relative permittivity 3.9, that has the same capacitance per area as the stack.

\begin{enumerate}
\item[(a)] Derive the capacitance per area $C$ of the stack from Gauss's law, treating substrate and gate as ideal conducting planes.
\item[(b)] Derive the EOT, and evaluate the EOT and $C$.
\item[(c)] Confirm the result by two other arguments: one that adds the fields of all charges in vacuum, and one that uses the electrostatic energy.
\item[(d)] Find the voltage and the field in each layer, and the gate charge, when 1 V lies across the stack.
\item[(e)] How does the EOT respond to changes in each layer, and what happens when $k_2$ becomes very large?
\item[(f)] A fixed sheet of charge sits at the interface between the two oxides. What does it do to the voltage and to the capacitance?
\item[(g)] Explain why each of these estimates fails: adding the two layer capacitances; treating the whole 2.5 nm as SiO$_2$; using the thickness-weighted mean permittivity.
\item[(h)] State what the result leaves out when the substrate is a real semiconductor.
\end{enumerate}

\section*{Solution}

\subsection*{Assumptions and units}

The layers are uniform and much wider than they are thick, so that the field is perpendicular to them and edge fields can be neglected. Both dielectrics respond linearly, with the stated static permittivities, and no current flows through them. Except in part (f), there is no free charge inside the insulator.

Atomic units are unnatural for a device capacitance. Lengths are given in nm and capacitances per area in $\mu$F/cm$^2$. A useful conversion is
\begin{equation}
1\ \frac{\text{pF/m}}{\text{nm}}=10^{-3}\ \text{F/m}^2=0.1\ \mu\text{F/cm}^2 .
\label{unit}
\end{equation}

\subsection*{(a) Capacitance from Gauss's law}

Let the gate carry the charge $+\sigma$ per area and the substrate $-\sigma$. For $\sigma>0$ the field points from the gate down to the substrate. Let $E_1$ and $E_2$ be the downward fields in SiO$_2$ and HfO$_2$, and $D_i=\varepsilon_0k_iE_i$ the corresponding displacements.

Take first a flat box of base area $A$ whose top lies inside the gate metal and whose bottom lies in the HfO$_2$. The field vanishes in the metal, so flux leaves through the bottom face alone. Gauss's law for the free charge gives $D_2A=\sigma A$, hence $D_2=\sigma$.

Now place the box across the interface between the oxides. The downward displacement enters through the top face, contributing $-D_2A$ to the outward flux, and leaves through the bottom face, contributing $+D_1A$. There is no free charge inside, so $D_1-D_2=0$. Therefore
\begin{equation}
\varepsilon_0k_1E_1=\varepsilon_0k_2E_2=\sigma,
\qquad
E_1=\frac{\sigma}{\varepsilon_0k_1},\quad
E_2=\frac{\sigma}{\varepsilon_0k_2}.
\label{fields}
\end{equation}
The displacement is common to both layers, while the field is larger where the permittivity is smaller.

Let $z$ point upward from the substrate. The upward field component is $E_z=-E_i$, and the potential of the gate relative to the substrate is
\begin{equation}
V=-\int_0^{t_1+t_2}E_z\,dz=E_1t_1+E_2t_2
=\frac{\sigma}{\varepsilon_0}\left(\frac{t_1}{k_1}+\frac{t_2}{k_2}\right).
\label{voltage}
\end{equation}
Here $V$ is the electrostatic potential difference between the two conductor surfaces. A constant contact potential between different electrode materials would shift the applied voltage, but not its derivative with respect to $\sigma$.

The capacitance per area is $C=d\sigma/dV$. Since \eqref{voltage} is a proportionality, this equals $\sigma/V$. With the layer capacitances $c_i=\varepsilon_0k_i/t_i$,
\begin{equation}
\frac1C=\frac{t_1}{\varepsilon_0k_1}+\frac{t_2}{\varepsilon_0k_2}
=\frac1{c_1}+\frac1{c_2}.
\label{series}
\end{equation}
The layers act as capacitors in series: they share the same charge, and their voltages add.

\subsection*{(b) Equivalent oxide thickness and numbers}

A single SiO$_2$ layer of thickness $t_{\rm eq}$ has the capacitance $\varepsilon_0k_1/t_{\rm eq}$. Setting its inverse equal to \eqref{series} gives
\begin{equation}
\frac{t_{\rm eq}}{\varepsilon_0k_1}
=\frac{t_1}{\varepsilon_0k_1}+\frac{t_2}{\varepsilon_0k_2}.
\end{equation}
Multiplication by $\varepsilon_0k_1$ yields
\begin{equation}
t_{\rm eq}=t_1+\frac{k_1}{k_2}\,t_2,
\qquad
C=\frac{\varepsilon_0k_1}{t_{\rm eq}}.
\label{eot}
\end{equation}
The SiO$_2$ counts with its full thickness. The HfO$_2$ thickness is reduced by the factor $k_1/k_2=3.9/20=0.195$. Hence
\begin{equation}
t_{\rm eq}=0.5\ \text{nm}+0.195\times2\ \text{nm}
=0.5\ \text{nm}+0.39\ \text{nm}=0.89\ \text{nm}.
\end{equation}
With $\varepsilon_0=8.8542$ pF/m and the conversion \eqref{unit},
\begin{equation}
C=\frac{8.8542\times3.9}{0.89}\times0.1\ \mu\text{F/cm}^2
=3.88\ \mu\text{F/cm}^2=0.0388\ \text{F/m}^2 .
\end{equation}

The series rule provides an arithmetic check. The separate layers have
\begin{align}
c_1&=\frac{8.8542\times3.9}{0.5}\times0.1\ \mu\text{F/cm}^2
=6.906\ \mu\text{F/cm}^2,\\
c_2&=\frac{8.8542\times20}{2}\times0.1\ \mu\text{F/cm}^2
=8.854\ \mu\text{F/cm}^2,
\end{align}
and therefore
\begin{equation}
C=\frac{c_1c_2}{c_1+c_2}
=\frac{6.906\times8.854}{15.760}\ \mu\text{F/cm}^2
=3.88\ \mu\text{F/cm}^2 .
\end{equation}
The result is smaller than either layer capacitance, as it must be when two positive inverses are added. Although the HfO$_2$ is four times as thick as the SiO$_2$, it has the larger capacitance, because its permittivity is larger by the factor $20/3.9\approx5.1$.

\subsection*{(c) Two other arguments}

\paragraph{Charges in vacuum.}
The permittivity summarizes the effect of bound charge. The same fields must follow if every dielectric is replaced by its bound charges and all charges act in vacuum. Let $P_i=\varepsilon_0(k_i-1)E_i$ be the downward polarization of layer $i$. A uniformly polarized layer has bound charge $+P_i$ per area on its lower surface, toward which the polarization points, and $-P_i$ on its upper surface. Together with the free charges, the three charged planes carry
\begin{equation}
s_{\rm gate}=\sigma-P_2,\qquad
s_{\rm int}=P_2-P_1,\qquad
s_{\rm sub}=-\sigma+P_1 .
\end{equation}
A plane of charge $s$ per area produces a field $s/(2\varepsilon_0)$ pointing away from it on both sides. Planes above a layer thus contribute to its downward field with a plus sign, and planes below it with a minus sign. In the HfO$_2$ this gives
\begin{align}
E_2&=\frac{s_{\rm gate}-s_{\rm int}-s_{\rm sub}}{2\varepsilon_0}\nonumber\\
&=\frac{(\sigma-P_2)-(P_2-P_1)-(-\sigma+P_1)}{2\varepsilon_0}
=\frac{\sigma-P_2}{\varepsilon_0},
\end{align}
and in the SiO$_2$
\begin{align}
E_1&=\frac{s_{\rm gate}+s_{\rm int}-s_{\rm sub}}{2\varepsilon_0}\nonumber\\
&=\frac{(\sigma-P_2)+(P_2-P_1)-(-\sigma+P_1)}{2\varepsilon_0}
=\frac{\sigma-P_1}{\varepsilon_0}.
\end{align}
Inserting $P_i=\varepsilon_0(k_i-1)E_i$ turns both lines into $\varepsilon_0E_i+\varepsilon_0(k_i-1)E_i=\sigma$, that is, $\varepsilon_0k_iE_i=\sigma$. This is \eqref{fields}, obtained without assuming that $D$ is continuous.

The argument also shows why the field jumps. From $P_i=\sigma(1-1/k_i)$, the interface carries the net bound charge
\begin{equation}
s_{\rm int}=P_2-P_1=\sigma\left(\frac1{k_1}-\frac1{k_2}\right),
\end{equation}
which is positive for $\sigma>0$ and $k_2>k_1$. It strengthens the downward field in the SiO$_2$ below it and weakens that in the HfO$_2$ above it.

\paragraph{Energy.}
At fixed total voltage $V$, let the SiO$_2$ take the voltage $V_1$ and the HfO$_2$ the rest. With uniform fields, the field energy per area is
\begin{equation}
W(V_1)=\tfrac12c_1V_1^2+\tfrac12c_2(V-V_1)^2 .
\end{equation}
For given electrode potentials, the true potential minimizes this energy. The condition
\begin{equation}
\frac{dW}{dV_1}=c_1V_1-c_2(V-V_1)=0
\end{equation}
states that both layers hold the same charge. The second derivative, $c_1+c_2$, is positive, so this is a minimum. Its solution is
\begin{equation}
V_1=\frac{c_2}{c_1+c_2}V,\qquad
V_2=V-V_1=\frac{c_1}{c_1+c_2}V .
\label{division}
\end{equation}
Substitution gives
\begin{equation}
W_{\min}=\frac{c_1c_2^2+c_2c_1^2}{2(c_1+c_2)^2}V^2
=\frac12\,\frac{c_1c_2}{c_1+c_2}V^2 .
\end{equation}
Comparison with $W=\tfrac12CV^2$ returns the series rule. The numerical output shows the same capacitance from the formula, from the charged planes and from an energy minimum in which the potential may vary freely within each layer.

\subsection*{(d) Voltages, fields and charge at 1 V}

The voltage across the SiO$_2$ is $V_1=E_1t_1=\sigma t_1/(\varepsilon_0k_1)$, while the total is $V=\sigma t_{\rm eq}/(\varepsilon_0k_1)$. Their ratio is
\begin{equation}
\frac{V_1}{V}=\frac{t_1}{t_{\rm eq}}=\frac{0.5}{0.89}=0.562 .
\end{equation}
For $V=1$ V the SiO$_2$ takes 0.562 V and the HfO$_2$ takes 0.438 V. The fields are
\begin{equation}
E_1=\frac{0.562\ \text{V}}{0.5\ \text{nm}}=1.12\ \text{V/nm},
\qquad
E_2=\frac{0.438\ \text{V}}{2\ \text{nm}}=0.219\ \text{V/nm}.
\end{equation}
Their ratio is about 5.1, equal to $k_2/k_1$ as \eqref{fields} requires. The SiO$_2$ makes up one fifth of the physical thickness but takes more than half of the voltage. The value 1 V serves here as a reference for a linear formula, not as an operating voltage. The field in the SiO$_2$, about 11 MV/cm, is comparable to the breakdown field of thick SiO$_2$ films, roughly 10 MV/cm, and a real layer of 0.5 nm also passes a tunnelling current, which the model leaves out.

The gate charge is
\begin{equation}
\sigma=CV=3.88\ \mu\text{C/cm}^2,
\end{equation}
or 0.242 elementary charges per nm$^2$. This is about one charge per 4 nm$^2$, so the uniform sheet of the model represents an average over an area containing many charges.

\subsection*{(e) Changing the layers}

Equation \eqref{eot} gives the sensitivities
\begin{equation}
\frac{\partial t_{\rm eq}}{\partial t_1}=1,\qquad
\frac{\partial t_{\rm eq}}{\partial t_2}=\frac{k_1}{k_2}=0.195,\qquad
\frac{\partial t_{\rm eq}}{\partial k_2}=-\frac{k_1t_2}{k_2^2}.
\end{equation}
Halving the SiO$_2$ removes 0.25 nm of material and lowers the EOT from 0.89 nm to 0.64 nm. Halving the HfO$_2$ removes 1 nm of material and lowers it to 0.695 nm. The smaller change in physical thickness thus gives the larger gain in capacitance.

The same derivatives show how uncertain inputs matter. An error of 0.1 nm in $t_1$ changes the EOT by 0.1 nm, or 11\% of its value. To first order, a 10\% error in $k_2$ changes it by $0.1\times0.39$ nm $=0.039$ nm, or about 4\%. An error of a given size in nm counts about five times as much in $t_1$ as in $t_2$, so the thickness of the lower layer needs particular care.

Three limits are instructive.
\begin{itemize}
\item For $k_2\to\infty$ at fixed thicknesses, the field and the voltage drop in the HfO$_2$ vanish. Then $t_{\rm eq}\to t_1=0.5$ nm and $C\to c_1=6.91\ \mu$F/cm$^2$. No improvement of the upper dielectric alone can exceed this capacitance. The present stack reaches 56\% of it.
\item For $t_1\to0$, only the HfO$_2$ remains. Then $t_{\rm eq}\to0.39$ nm and $C\to c_2=8.85\ \mu$F/cm$^2$.
\item For $k_2=k_1$, the interface has no electrostatic effect, and $t_{\rm eq}=t_1+t_2=2.5$ nm, the physical thickness.
\end{itemize}
Exchanging the order of the layers exchanges the two terms in \eqref{series} and leaves $C$ unchanged. The order can still matter for properties outside this model, such as the quality of the interface with silicon.

\subsection*{(f) Fixed charge at the interface}

Let a fixed free charge $Q$ per area lie between the oxides, and let $\sigma$ still denote the gate charge. The box at the gate again gives $D_2=\sigma$. The box across the interface now contains $Q$, so $D_1-D_2=Q$ and $D_1=\sigma+Q$. The substrate carries $-(\sigma+Q)$, which keeps the whole system neutral. The voltage is
\begin{equation}
V=\frac{D_1}{c_1}+\frac{D_2}{c_2}
=\frac{\sigma+Q}{c_1}+\frac{\sigma}{c_2}
=\frac{\sigma}{C}+\frac{Q}{c_1}.
\label{fixed}
\end{equation}
Since $Q$ is constant, $dV/d\sigma=1/C$. The differential capacitance is unchanged, although the ratio $\sigma/V$ is no longer equal to it. At given gate charge, the voltage shifts by $Q/c_1$.

For a transistor it is more useful to hold the substrate charge fixed, because this charge includes that of the conducting channel. Write it as $-q$, so that $\sigma=q-Q$. Then
\begin{equation}
V=\frac q{c_1}+\frac{q-Q}{c_2}=\frac qC-\frac Q{c_2}.
\end{equation}
A positive fixed charge lowers the gate voltage needed for a given substrate charge by $Q/c_2$. The two shifts differ in sign and size because they answer different questions: one holds the charge on the gate fixed, the other the charge in the substrate.

The conclusion about the capacitance requires that $Q$ not follow the voltage. If traps fill or empty during the measurement, differentiating \eqref{fixed} with respect to $V$ gives
\begin{equation}
1=\frac1C\frac{d\sigma}{dV}+\frac1{c_1}\frac{dQ}{dV},
\qquad
\frac{d\sigma}{dV}=C\left(1-\frac1{c_1}\frac{dQ}{dV}\right),
\end{equation}
and the measured capacitance differs from $C$.

\subsection*{(g) Three estimates that fail}

\paragraph{Adding the capacitances.}
The sum $c_1+c_2=15.8\ \mu$F/cm$^2$ is about four times the correct value. Addition applies to capacitors that have the same voltage and whose charges add. Here the layers have the same charge and their voltages add.

\paragraph{Treating everything as SiO$_2$.}
Dividing $\varepsilon_0k_1$ by the physical thickness of 2.5 nm gives $1.38\ \mu$F/cm$^2$, which is 64\% below the correct value. This ignores the weaker field in the HfO$_2$. The comparison also shows the purpose of the material: the stack is 2.5 nm thick but has the capacitance of 0.89 nm of SiO$_2$.

\paragraph{Averaging the permittivity.}
The thickness-weighted mean is
\begin{equation}
\bar k=\frac{k_1t_1+k_2t_2}{t_1+t_2}
=\frac{3.9\times0.5+20\times2}{2.5}=16.78 .
\end{equation}
It would give $5.94\ \mu$F/cm$^2$, which is 53\% above the correct value. This mean describes a field parallel to the layers, where $E$ is common to both and the displacements are averaged. For a perpendicular field, $D$ is common and the fields are averaged. The effective permittivity $k_{\rm eff}$ then follows from
\begin{equation}
\frac{t_1+t_2}{k_{\rm eff}}=\frac{t_1}{k_1}+\frac{t_2}{k_2}
=\frac{t_{\rm eq}}{k_1},
\end{equation}
so that
\begin{equation}
k_{\rm eff}=k_1\frac{t_1+t_2}{t_{\rm eq}}
=3.9\times\frac{2.5}{0.89}=10.96 .
\end{equation}

\subsection*{(h) A real semiconductor substrate}

In a semiconductor the mobile charge lies at a finite depth, and part of the gate voltage drops inside the substrate. Let $\psi$ be this part, and let the insulator contain no fixed charge, so that the substrate carries $-\sigma$ per area. The total voltage is $V_{\rm tot}=\sigma/C+\psi$, apart from a constant. Differentiation with respect to $\sigma$ gives
\begin{equation}
\frac1{C_{\rm tot}}=\frac1C+\frac1{c_{\rm s}},
\qquad c_{\rm s}=\frac{d\sigma}{d\psi}.
\end{equation}
For positive $c_{\rm s}$, the total capacitance is smaller than $C$. Expressed as a thickness of SiO$_2$, the substrate adds $\varepsilon_0k_1/c_{\rm s}$ to the 0.89 nm. A gate electrode with a finite screening depth adds a further term of the same kind. The value $3.88\ \mu$F/cm$^2$ is therefore the capacitance of the insulator alone. It is an upper bound on that of gate, insulator and substrate in series when these additional capacitances are positive, no trapped charge follows the voltage, and edge fields are negligible. In a device with a short gate, edge fields add capacitance in parallel.

The use of bulk permittivities is a separate approximation. A 0.5 nm oxide is only a few atoms thick, its boundary with HfO$_2$ need not be sharp, and its local response may differ from 3.9. The formula remains useful with effective values of $t_i$ and $k_i$, but the digits given here follow from the stated inputs and do not predict the value for a particular film. As part (e) shows, an error of 0.1 nm in $t_1$ alone changes the EOT by 11\%.

\section*{Values computed for the example and the checks}
\begin{verbatim}
vacuum permittivity: 8.8542 pF/m
SiO2 thickness t1: 0.50 nm
HfO2 thickness t2: 2.00 nm
SiO2 relative permittivity k1: 3.9
HfO2 relative permittivity k2: 20.0
ratio k1/k2: 0.1950
HfO2 contribution to EOT: 0.3900 nm
EOT, formula: 0.8900 nm
EOT, root search from definition: 0.8900 nm
SiO2 layer capacitance c1: 6.9063 uF/cm^2
HfO2 layer capacitance c2: 8.8542 uF/cm^2
stack capacitance, formula: 3.8799 uF/cm^2
stack capacitance, charge sheets: 3.8799 uF/cm^2
stack capacitance, energy minimum: 3.8799 uF/cm^2
stack capacitance, converted: 0.03880 F/m^2
total physical thickness: 2.50 nm
effective permittivity of stack: 10.955
voltage across SiO2 at 1 V total: 0.5618 V
voltage across HfO2 at 1 V total: 0.4382 V
field in SiO2 at 1 V total: 1.1236 V/nm
field in HfO2 at 1 V total: 0.2191 V/nm
gate charge at 1 V total: 3.8799 uC/cm^2
elementary charges at 1 V total: 0.2422 per nm^2
EOT with SiO2 halved: 0.6400 nm
EOT with HfO2 halved: 0.6950 nm
capacitance limit for very large k2: 6.9063 uF/cm^2
wrong: capacitances added: 15.7605 uF/cm^2
wrong: all 2.5 nm taken as SiO2: 1.3813 uF/cm^2
thickness-weighted mean permittivity: 16.780
wrong: mean permittivity used: 5.9429 uF/cm^2
\end{verbatim}
